# Why optical ionisation of a trap usually costs more than thermal ionisation: test program

```python
# Result under test: vertical optical ionisation of a trap costs E_th + E_R,
# while thermal equilibrium is governed by E_th alone.
# E_th: energy between relaxed states; E_R: Franck-Condon (relaxation) energy.
# q: lattice coordinate, 0 for relaxed full trap, 1 for relaxed empty trap.
# The full trap is neutral and the empty trap has charge +e.
# Energies are in eV and lengths in nm unless a name says otherwise;
# inside field_energy, lengths are in metres.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

# Rough typical inputs for a dense organosilicate low-k film
eps_fast, eps_static = 2.0, 2.9
radius = 0.30
thermal_depth = 1.0
phonon = 0.10
mass_ratio = 0.5
temperature, hot_temperature = 300.0, 378.0

charge = const.e
coulomb = charge / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
k_ev = const.k / charge
kt = k_ev * temperature
kt_hot = k_ev * hot_temperature


def relaxation_energy(sphere_radius):
    return coulomb / (2 * sphere_radius) * (1 / eps_fast - 1 / eps_static)


relaxation = relaxation_energy(radius)
optical_depth = thermal_depth + relaxation
huang_rhys = relaxation / phonon


# Polarisation energy from its definition: minimise over slow polarisation,
# then integrate the field energy outside the charged sphere.
def density_factor(slow_fraction):
    return ((1 - slow_fraction)**2 / eps_fast
            + slow_fraction**2 / (eps_static - eps_fast))


best = minimize_scalar(density_factor, bounds=(0, 1), method="bounded",
                       options={"xatol": 1e-10})
slow_fraction = best.x
assert abs((1 - slow_fraction) / eps_fast - 1 / eps_static) < 1e-6


def field_energy(fraction):
    a = radius * 1e-9

    def integrand(u):
        distance = a * u
        displacement = charge / (4 * np.pi * distance**2)
        density = displacement**2 / (2 * const.epsilon_0)
        return (density * density_factor(fraction)
                * 4 * np.pi * distance**2 * a / charge)
    return quad(integrand, 1, np.inf)[0]


vertical_field = field_energy(0.0)
relaxed_field = field_energy(slow_fraction)
assert abs(vertical_field - relaxed_field - relaxation) < 1e-6

# Quantum lattice: diagonalise both energy curves on one coordinate grid.
step = 0.1
x = np.arange(-34.0, 37.0 + step / 2, step)
index = np.arange(len(x))
difference = index[:, None] - index[None, :]
safe = np.where(difference == 0, 1, difference)
kinetic = np.where(difference == 0, np.pi**2 / (6 * step**2),
                   (-1.0)**np.abs(difference) / (step**2 * safe**2))
q = x / np.sqrt(2 * huang_rhys)


def full_curve(coordinate):
    return relaxation * coordinate**2


def empty_curve(coordinate):
    return thermal_depth + relaxation * (coordinate - 1)**2


full_levels, full_states = eigh(phonon * kinetic + np.diag(full_curve(q)))
empty_levels, empty_states = eigh(phonon * kinetic + np.diag(empty_curve(q)))
weights = (empty_states.T @ full_states)**2  # rows: empty; columns: full

cold_mean = np.sum(weights[:, 0] * (empty_levels - full_levels[0]))
zero_phonon = weights[0, 0]
capture_photon = np.sum(weights[0, :] * (empty_levels[0] - full_levels))
assert abs(cold_mean - optical_depth) < 1e-7
assert abs(zero_phonon - np.exp(-huang_rhys)) < 1e-8
assert abs(capture_photon - (thermal_depth - relaxation)) < 1e-7

# Thermally averaged absorption moments from all vibrational lines
count = 40
population = np.exp(-(full_levels[:count] - full_levels[0]) / kt)
population /= population.sum()
photon = empty_levels[:, None] - full_levels[None, :count]
line_weights = weights[:, :count] * population
warm_mean = np.sum(line_weights * photon)
line_sigma = np.sqrt(np.sum(line_weights * (photon - warm_mean)**2))
sigma_formula = np.sqrt(relaxation * phonon / np.tanh(phonon / (2 * kt)))
assert abs(warm_mean - optical_depth) < 1e-7
assert abs(line_sigma - sigma_formula) < 1e-7

# Equilibrium weight from partition functions, using a common energy zero
empty_sum = np.sum(np.exp(-(empty_levels - full_levels[0]) / kt))
full_sum = np.sum(np.exp(-(full_levels - full_levels[0]) / kt))
equilibrium_energy = -kt * np.log(empty_sum / full_sum)
assert abs(equilibrium_energy - thermal_depth) < 1e-7
population_error = np.exp(relaxation / kt)
population_error_hot = np.exp(relaxation / kt_hot)

# Classical crossing and emission slope from energy-conserving level pairs
crossing_energy = optical_depth**2 / (4 * relaxation)
crossing_q = brentq(lambda s: empty_curve(s) - full_curve(s), 0, 10)
assert abs(full_curve(crossing_q) - crossing_energy) < 1e-9
quanta = round(thermal_depth / phonon)
assert abs(quanta * phonon - thermal_depth) < 1e-12
end_level = np.arange(240)
start_level = end_level + quanta
pair_weights = weights[end_level, start_level]


def log_emission(beta):
    terms = pair_weights * np.exp(-beta * phonon * start_level)
    return np.log(np.sum(terms)) + np.log(-np.expm1(-beta * phonon))


def emission_slope(thermal_energy):
    beta = 1 / thermal_energy
    change = 1e-4 * beta
    return -(log_emission(beta + change)
             - log_emission(beta - change)) / (2 * change)


room_slope = emission_slope(kt)
classical_kt = 1.0
classical_slope = emission_slope(classical_kt)
classical_formula = crossing_energy - classical_kt / 2
# The remaining difference is the finite-phonon and asymptotic correction.
assert abs(classical_slope - classical_formula) < 0.03
assert abs(room_slope - thermal_depth) < 0.25 * (
    crossing_energy - thermal_depth)


# Coulomb-barrier lowering in a field; 1 MV/cm equals 0.1 V/nm
def field_lowering(field_mv_cm, permittivity):
    field = 0.1 * field_mv_cm
    formula = 2 * np.sqrt(coulomb * field / permittivity)
    top = minimize_scalar(
        lambda r: coulomb / (permittivity * r) + field * r,
        bounds=(0.1, 50), method="bounded", options={"xatol": 1e-9})
    assert abs(top.fun - formula) < 1e-7
    return formula


low_fast = field_lowering(0.1, eps_fast)
low_static = field_lowering(0.1, eps_static)
high_fast = field_lowering(1.0, eps_fast)
high_static = field_lowering(1.0, eps_static)

# Tunnelling through a triangular barrier at 1 MV/cm
mass = mass_ratio * const.m_e
field_si = 1e8
depth_si = thermal_depth * charge
tunnel_exponent = (4 * np.sqrt(2 * mass) * depth_si**1.5
                   / (3 * const.hbar * charge * field_si))
width_si = depth_si / (charge * field_si)
tunnel_integral = quad(
    lambda u: 2 * width_si / const.hbar
    * np.sqrt(2 * mass * depth_si * (1 - u)), 0, 1)[0]
assert abs(tunnel_integral / tunnel_exponent - 1) < 1e-7

# Polarisation round the freed electron, estimated as a charged sphere
polaron_radius = const.hbar / np.sqrt(2 * mass * phonon * charge) * 1e9
polaron_energy = relaxation_energy(polaron_radius)
wave_factor = const.h * const.c / charge * 1e9


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Input fast permittivity", eps_fast, form=".1f")
show("Input static permittivity", eps_static, form=".1f")
show("Input trap radius", radius, "nm", ".2f")
show("Input thermal depth E_th", thermal_depth, "eV", ".2f")
show("Input phonon energy", phonon, "eV", ".2f")
show("Input carrier mass / electron mass", mass_ratio, form=".2f")
show("Room temperature", temperature, "K", ".0f")
show("Hot use temperature", hot_temperature, "K", ".0f")
show("Thermal energy kT at room temperature", kt, "eV", ".5f")
show("Constant e^2/(4 pi eps0)", coulomb, "eV nm")
show("Slow polarisation fraction", slow_fraction)
show("Field energy, lattice unrelaxed", vertical_field, "eV")
show("Field energy, lattice relaxed", relaxed_field, "eV")
show("Franck-Condon energy E_R", relaxation, "eV")
show("Vertical optical energy E_opt", optical_depth, "eV")
show("Mean photon energy from levels, 0 K", cold_mean, "eV")
show("Mean photon energy from levels, 300 K", warm_mean, "eV")
show("Photon wavelength at E_th", wave_factor / thermal_depth, "nm", ".0f")
show("Photon wavelength at E_opt", wave_factor / optical_depth, "nm", ".0f")
show("Mean radiative-capture photon", capture_photon, "eV")
show("Stokes shift", cold_mean - capture_photon, "eV")
show("Huang-Rhys factor S", huang_rhys, form=".3f")
show("Zero-phonon weight at 0 K", zero_phonon)
show("Absorption standard deviation, 300 K", line_sigma, "eV")
show("Energy from partition-function ratio", equilibrium_energy, "eV")
show("Population error factor, 300 K", population_error, form=".2e")
show("Population error factor, 378 K", population_error_hot, form=".2e")
show("Crossing coordinate q", crossing_q, form=".3f")
show("Classical crossing energy E_x", crossing_energy, "eV")
show("Limit 3 E_R for E_x below E_opt", 3 * relaxation, "eV")
show("Emission Arrhenius slope, 300 K", room_slope, "eV")
show("Classical-limit test kT", classical_kt, "eV", ".1f")
show("Slope from levels at test kT", classical_slope, "eV")
show("Classical slope E_x - kT/2 at test kT", classical_formula, "eV")
show("E_R for trap radius 0.25 nm", relaxation_energy(0.25), "eV")
show("E_R for trap radius 0.40 nm", relaxation_energy(0.40), "eV")
show("Free-electron polarisation radius", polaron_radius, "nm", ".3f")
show("Free-electron polarisation energy", polaron_energy, "eV")
show("Lowering at 0.1 MV/cm, fast permittivity", low_fast, "eV")
show("Lowering at 0.1 MV/cm, static permittivity", low_static, "eV")
show("Lowering at 1 MV/cm, fast permittivity", high_fast, "eV")
show("Lowering at 1 MV/cm, static permittivity", high_static, "eV")
show("Tunnelling exponent at 1 MV/cm", tunnel_exponent, form=".1f")
show("Thermal exponent E_th/kT, 300 K", thermal_depth / kt, form=".1f")
print("tests ok")
```

Printed output:

```
Input fast permittivity: 2.0
Input static permittivity: 2.9
Input trap radius: 0.30 nm
Input thermal depth E_th: 1.00 eV
Input phonon energy: 0.10 eV
Input carrier mass / electron mass: 0.50
Room temperature: 300 K
Hot use temperature: 378 K
Thermal energy kT at room temperature: 0.02585 eV
Constant e^2/(4 pi eps0): 1.4400 eV nm
Slow polarisation fraction: 0.3103
Field energy, lattice unrelaxed: 1.2000 eV
Field energy, lattice relaxed: 0.8276 eV
Franck-Condon energy E_R: 0.3724 eV
Vertical optical energy E_opt: 1.3724 eV
Mean photon energy from levels, 0 K: 1.3724 eV
Mean photon energy from levels, 300 K: 1.3724 eV
Photon wavelength at E_th: 1240 nm
Photon wavelength at E_opt: 903 nm
Mean radiative-capture photon: 0.6276 eV
Stokes shift: 0.7448 eV
Huang-Rhys factor S: 3.724
Zero-phonon weight at 0 K: 0.0241
Absorption standard deviation, 300 K: 0.1971 eV
Energy from partition-function ratio: 1.0000 eV
Population error factor, 300 K: 1.80e+06
Population error factor, 378 K: 9.23e+04
Crossing coordinate q: 1.843
Classical crossing energy E_x: 1.2644 eV
Limit 3 E_R for E_x below E_opt: 1.1172 eV
Emission Arrhenius slope, 300 K: 1.0080 eV
Classical-limit test kT: 1.0 eV
Slope from levels at test kT: 0.7691 eV
Classical slope E_x - kT/2 at test kT: 0.7644 eV
E_R for trap radius 0.25 nm: 0.4469 eV
E_R for trap radius 0.40 nm: 0.2793 eV
Free-electron polarisation radius: 0.873 nm
Free-electron polarisation energy: 0.1280 eV
Lowering at 0.1 MV/cm, fast permittivity: 0.1697 eV
Lowering at 0.1 MV/cm, static permittivity: 0.1409 eV
Lowering at 1 MV/cm, fast permittivity: 0.5366 eV
Lowering at 1 MV/cm, static permittivity: 0.4457 eV
Tunnelling exponent at 1 MV/cm: 48.3
Thermal exponent E_th/kT, 300 K: 38.7
tests ok
```
